# Einstein A coefficient and integrated absorption from the oscillator strength, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: absorption of a classical wave and thermal balance

An electronic-structure calculation delivers the strength of a spectral line as a dimensionless oscillator strength. For the 1s → 2p transition of hydrogen it is 0.416. By itself this number says neither how much light a gas of hydrogen atoms removes from a beam nor how long an atom stays in 2p. The missing link contains factors that are easy to misplace. If the ratio of level degeneracies is left out of the emission rate, the 2p lifetime comes out as 0.53 ns instead of 1.6 ns. If an absorption integral over angular frequency is compared with one over ordinary frequency, the two disagree by \(2\pi\) although nothing is wrong with the atom.

The relations that settle these factors are

\[
S\equiv\int\sigma(\omega)\,d\omega=\frac{2\pi^2 f}{c},\qquad
A=\frac{2\omega_0^2}{c^3}\,\frac{g_l}{g_u}\,f .
\]

Here \(\sigma\) is the absorption cross-section, \(f\) the absorption oscillator strength, \(\omega_0\) the transition frequency, \(A\) the spontaneous emission rate, and \(g_l,g_u\) the degeneracies of the lower and upper level.

### Units and the oscillator strength

Hartree atomic units are used: \(\hbar=m_e=e=4\pi\varepsilon_0=1\). The speed of light is then \(c=1/\alpha=137.036\), where \(\alpha\) is the fine-structure constant. Since \(\hbar=1\), a photon of angular frequency \(\omega\) has energy \(\omega\).

The lower level consists of states \(|l m\rangle\) and the upper level of states \(|u m'\rangle\), with \(\omega_0=E_u-E_l>0\). Let \(\mathbf D=\sum_i\mathbf r_i\) be the sum of the electron positions relative to a fixed nucleus. The electron charge is \(-1\), so the electronic dipole moment is \(-\mathbf D\); the sign disappears from squared matrix elements. Define

\[
Q=\sum_{m,m'}|\langle um'|\mathbf D|lm\rangle|^2,\qquad
f=\frac{2\omega_0}{3g_l}\,Q. \tag{1}
\]

The squared modulus of a vector means the sum over its three Cartesian components. The definition averages over the lower states, through the division by \(g_l\), and sums over the upper states. This convention is the source of the degeneracy ratio in \(A\), because emission requires an average over the upper states instead.

The normalization of \(f\) can be checked on one electron in a state \(|l\rangle\) of energy \(E_l\). With \(H=\mathbf p^2/2+V(\mathbf r)\), the commutators are \([H,z]=-ip_z\) and

\[
[z,[H,z]]=-i[z,p_z]=1 .
\]

Writing out the double commutator and inserting a complete set of states gives

\[
1=2\langle l|zHz|l\rangle-2E_l\langle l|z^2|l\rangle
=\sum_n 2(E_n-E_l)|\langle n|z|l\rangle|^2 .
\]

For a spherically symmetric state \(|l\rangle\), the three directions contribute equally, and the sum on the right is the sum of the oscillator strengths (1) to all levels, where any level below \(|l\rangle\) enters with its negative energy difference. It equals one. The factor \(2/3\) in (1) is what makes it so.

### Energy carried by a light pulse

Let a plane wave, polarized along \(z\), have the real electric field \(E(t)\) at the atom. In SI units its energy density is \(\varepsilon_0E^2/2+B^2/(2\mu_0)\). A plane wave has \(B=E/c\), and \(\varepsilon_0\mu_0=1/c^2\), so the two terms are equal and add up to \(\varepsilon_0E^2\). In atomic units \(\varepsilon_0=1/(4\pi)\). The energy moves at speed \(c\), which gives the flux \(cE^2/(4\pi)\). The energy per area carried by the whole pulse, its fluence, is

\[
\Phi=\frac{c}{4\pi}\int_{-\infty}^{\infty}E(t)^2\,dt .
\]

To resolve it by frequency, introduce

\[
\tilde E(\omega)=\int_{-\infty}^{\infty}E(t)e^{i\omega t}\,dt .
\]

Parseval's theorem for this convention has a factor \(1/(2\pi)\). Because \(E(t)\) is real, \(|\tilde E(-\omega)|=|\tilde E(\omega)|\), and the negative frequencies can be folded onto the positive ones:

\[
\int E^2dt=\frac1{2\pi}\int_{-\infty}^{\infty}|\tilde E|^2d\omega
=\frac1\pi\int_0^\infty|\tilde E|^2d\omega .
\]

The fluence is therefore \(\Phi=\int_0^\infty F(\omega)d\omega\), with

\[
F(\omega)=\frac{c\,|\tilde E(\omega)|^2}{4\pi^2}. \tag{2}
\]

### Transition probability

The wavelength is taken to be much larger than the atom, so that the field is uniform across it. This is the electric dipole approximation. For hydrogen Lyman-alpha light, the wave number times the Bohr radius is \(\omega_0/c=0.0027\), which supports it. The force on an electron is \(-E\), so its potential energy is \(+Ez\), and

\[
H(t)=H_0+E(t)D_z .
\]

Expand the state as \(\sum_n a_n(t)e^{-iE_nt}|n\rangle\). Projection of the Schrödinger equation on \(|u\rangle\) gives

\[
i\dot a_u=E(t)\sum_n\langle u|D_z|n\rangle e^{i(E_u-E_n)t}a_n(t).
\]

For a weak pulse and an atom that starts in \(|l\rangle\), set \(a_l=1\) and all other amplitudes to zero on the right. Integration over the pulse yields

\[
a_u=-i\langle u|D_z|l\rangle\int E(t)e^{i\omega_0t}dt
=-i\langle u|D_z|l\rangle\tilde E(\omega_0),
\]

\[
P=|\langle u|D_z|l\rangle|^2\,|\tilde E(\omega_0)|^2. \tag{3}
\]

To this order the atom responds to the one frequency component that matches its transition. The result requires \(P\ll1\). For stronger pulses the depletion of \(|l\rangle\) and the return from \(|u\rangle\) matter, and absorption is no longer proportional to fluence.

### The integrated cross-section

The cross-section is defined by the energy absorbed, \(W=\int\sigma(\omega)F(\omega)d\omega\). If the line is narrow compared with the spectrum of the pulse, \(F\) can be taken at \(\omega_0\), and \(W=S\,F(\omega_0)\). The same energy equals \(\omega_0P\). With (2) and (3),

\[
S=\frac{\omega_0|\langle u|D_z|l\rangle|^2|\tilde E(\omega_0)|^2}{c|\tilde E(\omega_0)|^2/(4\pi^2)}
=\frac{4\pi^2\omega_0}{c}|\langle u|D_z|l\rangle|^2. \tag{4}
\]

The pulse has dropped out, as it must for a property of the atom.

For degenerate levels, the probabilities of reaching different upper states add. The lower states are assumed to be equally populated, without coherence between them, so their contributions are averaged. The sum of \(|\langle um'|D_z|lm\rangle|^2\) over all \(m,m'\) does not depend on the direction called \(z\): a rotation mixes the states within each level by a unitary matrix, and a sum over complete levels is unchanged by that. The sum is thus the same for \(D_x,D_y,D_z\), and each equals \(Q/3\). Hence

\[
S=\frac{4\pi^2\omega_0}{c}\,\frac{Q}{3g_l}
=\frac{2\pi^2}{c}\,\frac{2\omega_0Q}{3g_l}
=\frac{2\pi^2f}{c}. \tag{5}
\]

The transition frequency has been absorbed into \(f\): two lines with equal \(f\) have equal areas, wherever they lie in the spectrum. Broadening that leaves \(\omega_0\) and the matrix elements unchanged lowers the peak of \(\sigma\) but keeps its area.

The integration variable is angular frequency, which equals photon energy in these units. With ordinary frequency \(\nu=\omega/(2\pi)\), \(d\nu=d\omega/(2\pi)\) and

\[
\int\sigma\,d\nu=\frac{\pi f}{c}. \tag{6}
\]

For hydrogen 1s → 2p, \(f=0.416197\) gives \(S=0.05995\) and \(\pi f/c=0.009541\), both in atomic units.

Equation (5) can be tested without putting \(f\) into the answer. Take a Gaussian pulse \(E_0e^{-t^2/(2\tau^2)}\cos\omega_Lt\) lasting many optical cycles. Near \(\omega_L\) its transform obeys

\[
|\tilde E(\omega)|^2=\frac{\pi}{2}E_0^2\tau^2e^{-\tau^2(\omega-\omega_L)^2},
\]

and its fluence is \(\Phi=cE_0^2\tau/(8\sqrt\pi)\). By (2), the fraction of fluence per unit frequency at the transition is

\[
\frac{F(\omega_0)}{\Phi}=\frac{\tau}{\sqrt\pi}e^{-\tau^2(\omega_0-\omega_L)^2}.
\]

Its integral over the carrier \(\omega_L\) is one. The energy absorbed through this one transition per fluence, integrated over \(\omega_L\), is therefore \(S\). The numerical check propagates the time-dependent Schrödinger equation for hydrogen in this way and takes \(\omega_0\) times the final 2p population as the absorbed energy. It finds 0.0599500, against 0.0599506 from (5). The restriction to 2p matters, because the scan of the carrier reaches past the 1s → 3p line at 0.444, and the total energy absorbed by the atom would give a larger area. With \(\tau=60\) and \(E_0=10^{-4}\), the weak-field formula predicts a largest 2p population of

\[
0.554929\times\frac{\pi}{2}\times(10^{-4}\times60)^2=3.138\times10^{-5},
\]

where 0.554929 is the squared \(z\) matrix element. The propagation gives the same value to these digits, so the pulses are well inside the weak-field regime.

### The reverse process

Let the atom start in an upper state. The same first-order calculation now has the phase \(e^{-i\omega_0t}\), and the amplitude of a lower state is

\[
a_l=-i\langle l|D_z|u\rangle\tilde E(-\omega_0).
\]

Since \(D_z\) is Hermitian and \(E(t)\) is real, the moduli of both factors equal those in absorption. The atom gives energy \(\omega_0\) to the field. This is stimulated emission. The remaining difference is that the average is over the \(g_u\) upper states:

\[
S_{\rm em}=\frac{4\pi^2\omega_0}{c}\,\frac{Q}{3g_u}
=\frac{g_l}{g_u}\,S. \tag{7}
\]

For hydrogen this is one third of the absorption value, 0.01998. The propagation that starts in 2p agrees within the tolerance of the test.

A prescribed classical field that vanishes causes no transition at all, so this calculation contains no spontaneous emission. Its rate can still be found by asking what is needed for atoms and thermal light to stay in equilibrium.

### Thermal photons

Place the radiation in a large cube of side \(L\) and volume \(V=L^3\), with periodic boundary conditions. The allowed wave vectors are \(\mathbf k=2\pi\mathbf n/L\) with integer components of \(\mathbf n\), so their density in \(\mathbf k\) space is \(V/(2\pi)^3\). Each has two polarizations and the frequency \(\omega=ck\). The number of modes per volume and angular frequency is

\[
\rho(\omega)=2\,\frac{4\pi k^2}{(2\pi)^3}\frac{dk}{d\omega}
=\frac{\omega^2}{\pi^2c^3}. \tag{8}
\]

A mode holding \(n\) photons has energy \(n\omega\) above its ground state. With temperature \(T\) in energy units and \(x=e^{-\omega/T}\), the mean photon number is

\[
\bar n=\frac{\sum_n nx^n}{\sum_n x^n}
=\frac{x/(1-x)^2}{1/(1-x)}=\frac{1}{e^{\omega/T}-1}. \tag{9}
\]

Thermal light is isotropic and unpolarized, and its modes have no fixed phase relation, so their contributions to the absorbed energy add. The photon flux per angular frequency, summed over directions, is \(c\rho\bar n\). Over a narrow line the transition rate per lower atom is \(c\rho\bar nS\), evaluated at \(\omega_0\). The stimulated rate per upper atom is \(c\rho\bar nS_{\rm em}\).

### The balance

Let \(N_l\) and \(N_u\) be the numbers of atoms in the two levels. In equilibrium, upward and downward transitions between this pair must balance:

\[
N_l\,c\rho\bar nS=N_u\left(A+c\rho\bar nS_{\rm em}\right),\qquad
\frac{N_u}{N_l}=\frac{g_u}{g_l}e^{-\omega_0/T}. \tag{10}
\]

Solve for \(A\), using (7) for the stimulated term:

\[
A=\frac{g_l}{g_u}\,c\rho\bar nS\left(e^{\omega_0/T}-1\right)
=\frac{g_l}{g_u}\,c\rho S .
\]

The bracket cancels against (9), and so the temperature disappears. Had stimulated emission been omitted, the bracket would have been \(e^{\omega_0/T}\), and the supposed atomic constant would have depended on temperature. With (8) and then (5),

\[
A=\frac{g_l}{g_u}\frac{\omega_0^2}{\pi^2c^2}S
=\frac{g_l}{g_u}\frac{\omega_0^2}{\pi^2c^2}\frac{2\pi^2f}{c}
=\frac{2\omega_0^2}{c^3}\frac{g_l}{g_u}f. \tag{11}
\]

Two powers of \(\omega_0\) come from the density of modes. A third is inside \(f\). At fixed oscillator strength the rate grows as \(\omega_0^2\), and at fixed dipole matrix elements as \(\omega_0^3\). This distinction matters when a calculated transition energy is replaced by a better one: one must know which quantity is being held fixed.

## Second derivation: the quantized field, hydrogen 2p, and the comparison

The symbols carried over are the following. Atomic units are used, \(\mathbf D\) is the sum of electron positions, and the lower and upper levels have degeneracies \(g_l,g_u\) and separation \(\omega_0\). The summed squared matrix element \(Q\) and the oscillator strength are related by \(f=2\omega_0Q/(3g_l)\). The first derivation gave \(S=2\pi^2f/c\) for the absorption integrated over angular frequency and \(A=2\omega_0^2(g_l/g_u)f/c^3\) for the emission rate. Both are now obtained again from a quantized radiation field, without a thermal argument.

### The field of one photon mode

In a periodic cube of volume \(V\), a free mode with wave vector \(\mathbf k\) and real polarization vector \(\boldsymbol\epsilon\) oscillates harmonically at \(\omega=ck\). Quantized as an oscillator, it has energies \(\omega(n+\tfrac12)\) and operators with \(a|n\rangle=\sqrt n\,|n-1\rangle\) and \(a^\dagger|n\rangle=\sqrt{n+1}\,|n+1\rangle\). Its electric field is

\[
\mathbf E(\mathbf r)=i\mathcal E\boldsymbol\epsilon
\left(ae^{i\mathbf k\cdot\mathbf r}-a^\dagger e^{-i\mathbf k\cdot\mathbf r}\right).
\]

The amplitude \(\mathcal E\) follows from the energy. In the state \(|n\rangle\), the terms \(aa\) and \(a^\dagger a^\dagger\) have no expectation value, and

\[
\langle n|\mathbf E^2|n\rangle=\mathcal E^2\langle n|aa^\dagger+a^\dagger a|n\rangle
=\mathcal E^2(2n+1).
\]

The electric energy density is \(\mathbf E^2/(8\pi)\), and the magnetic energy of a running wave is equally large. The total must be the oscillator energy:

\[
\frac{V\mathcal E^2(2n+1)}{4\pi}=\omega\left(n+\tfrac12\right)
\quad\Rightarrow\quad
\mathcal E^2=\frac{2\pi\omega}{V}. \tag{12}
\]

The condition is met for every \(n\) by the same \(\mathcal E\). In particular, \(\langle\mathbf E^2\rangle\) does not vanish in the state without photons.

In the dipole approximation the coupling is \(H'=\mathbf D\cdot\mathbf E(0)\), with the nucleus at the origin. This form of the Hamiltonian also has a term quadratic in \(\mathbf D\), but that term contains no photon operators and cannot create or absorb a photon at the order considered here. For emission into an empty mode the matrix element is

\[
M=\langle lm;1|H'|um';0\rangle
=-i\mathcal E\,\boldsymbol\epsilon\cdot\mathbf d_m,\qquad
\mathbf d_m=\langle lm|\mathbf D|um'\rangle. \tag{13}
\]

A classical pulse and thermal balance have given \(S\) and \(A\) in terms of \(f\), and the quantized field has so far supplied the matrix element for emitting one photon into an empty mode. It remains to obtain the decay rate and the absorption from the quantized field, work out the hydrogen 2p lifetime, and compare what the two derivations assume.
